# Appendix: The generalised Planck law for an absorber with split quasi-Fermi levels

## 1. Premises and conventions

A planar semiconductor layer of thickness $d$ emits photons through its front surface into vacuum. The derivation rests on the following premises.

1. Electrons in the upper states have the quasi-Fermi level $F_c$, and electrons in the lower states have the quasi-Fermi level $F_v$. Both populations have the temperature $T$. Band-tail states belong to the upper or the lower group and share its quasi-Fermi level.
2. The splitting $\Delta\mu = F_c - F_v$ is uniform in the layer and held constant in time.
3. Photons are created and removed in the layer by transitions between an upper and a lower state. Transitions within one group are left out.
4. The occupations of different electron states and of the photon modes are statistically independent.
5. The layer is homogeneous and optically isotropic, with a real refractive index $n>1$. Light follows rays, and interference is left out.
6. The front surface is flat and transmits every ray inside the escape cone without reflection. The rear surface is a flat, lossless mirror.

The photon energy is $E>0$. Energies of electron states are $\epsilon_1$ (lower) and $\epsilon_2$ (upper), with $\epsilon_2-\epsilon_1=E$ for a pair that exchanges a photon of energy $E$. The spectral flux $\Phi(E)$ counts photons per unit area, time and photon energy, summed over both polarisations and over the outer hemisphere. The absorption coefficient $\alpha$ is a net quantity: absorption minus stimulated emission. It may therefore be negative.

## 2. Photon exchange with one pair of states

The occupation probabilities are

$$f_1=\frac{1}{e^{(\epsilon_1-F_v)/kT}+1},\qquad f_2=\frac{1}{e^{(\epsilon_2-F_c)/kT}+1}.$$

Let $N$ be the mean photon number in a mode of energy $E$. Absorption needs a filled lower state and an empty upper state, and its squared photon matrix element is proportional to $N$. Emission needs a filled upper state and an empty lower state, and its squared photon matrix element is proportional to $N+1$. The electronic matrix elements of the two processes are complex conjugates of each other, because the interaction is Hermitian. Fermi's golden rule thus gives both processes the same coefficient $W_i\ge 0$ for the pair $i$:

$$\frac{dN}{dt}=\sum_i W_i\left[f_2(1-f_1)(N+1)-f_1(1-f_2)N\right]_i .$$

The terms proportional to $N$ combine through

$$f_1(1-f_2)-f_2(1-f_1)=f_1-f_2 .$$

A wave packet travels a path $ds=v_g\,dt$ at the group velocity $v_g$. Along its ray,

$$\frac{dN}{ds}=j-\alpha N,\qquad \alpha=\frac{1}{v_g}\sum_i W_i(f_1-f_2)_i,\qquad j=\frac{1}{v_g}\sum_i W_i\left[f_2(1-f_1)\right]_i .$$

Here $j$ is the spontaneous emission into the mode per unit path. With all lower states filled and all upper states empty, $\alpha$ takes the value $\alpha_0=\sum_i W_i/v_g$.

## 3. Why one Bose factor serves all pairs

The Fermi functions obey $(1-f_1)/f_1=e^{(\epsilon_1-F_v)/kT}$ and $f_2/(1-f_2)=e^{-(\epsilon_2-F_c)/kT}$. Their product is

$$\frac{f_2(1-f_1)}{f_1(1-f_2)}=e^{-(E-\Delta\mu)/kT}.$$

The individual energies $\epsilon_1$ and $\epsilon_2$ have dropped out, and their difference $E$ remains. Dividing $f_2(1-f_1)$ by $f_1-f_2=f_1(1-f_2)-f_2(1-f_1)$ gives, for $E\neq\Delta\mu$,

$$\frac{f_2(1-f_1)}{f_1-f_2}=\frac{1}{e^{(E-\Delta\mu)/kT}-1}\equiv N_B(E).$$

Since $N_B$ is the same for every pair in the sum at fixed $E$, it can be taken outside the sum:

$$j=\alpha N_B .$$

This relation holds for any distribution of the weights $W_i$, including one with tail states. The transfer equation becomes

$$\frac{dN}{ds}=\alpha\,(N_B-N).$$

The sign of $\alpha$ follows from the Fermi functions. Each decreases with its argument, so $f_1>f_2$ holds when $\epsilon_1-F_v<\epsilon_2-F_c$, which is the condition $E>\Delta\mu$. Every pair gives the same sign. Where $\alpha_0>0$,

$$\alpha>0\ \text{for}\ E>\Delta\mu,\qquad \alpha=0\ \text{for}\ E=\Delta\mu,\qquad \alpha<0\ \text{for}\ E<\Delta\mu .$$

This is the Bernard–Duraffourg condition.

For $E>\Delta\mu$, the photon number relaxes along the ray towards $N_B$. This is a Bose–Einstein distribution with chemical potential $\Delta\mu$, which identifies the photon chemical potential with the quasi-Fermi splitting. For $E<\Delta\mu$, $N_B$ is negative and is no photon number. It remains a valid coefficient in the transfer equation, where its product with the negative $\alpha$ gives the positive source $j$.

## 4. Emission and absorption along an escaping ray

Consider a ray that leaves the front surface at the angle $\theta$ to the outer normal. Its angle inside the layer, $\theta'$, obeys Snell's law, $n\sin\theta'=\sin\theta$. Traced backwards, the ray runs from the front surface to the mirror and back to the front surface. The path length in the layer is

$$\ell(\theta)=\frac{2d}{\cos\theta'}=\frac{2d}{\sqrt{1-\sin^2\theta/n^2}} .$$

Let $N_{\rm in}$ be the photon number with which the ray enters from outside. The lossless mirror and the non-reflecting surface leave the photon number per mode unchanged; Section 5 verifies this for refraction. The solution of the transfer equation after the path $\ell$ is

$$N_{\rm out}=N_{\rm in}e^{-\alpha\ell}+N_B\left(1-e^{-\alpha\ell}\right).$$

The first term is transmitted external light, including its stimulated amplification when $\alpha<0$. The fraction of incoming light removed in the layer is the directional absorptivity

$$a(E,\theta)=1-e^{-\alpha(E)\ell(\theta)} .$$

The second term is the layer's own emission. It equals $a(E,\theta)N_B(E)$, so the same factor governs absorption and emission on each ray. Rays outside the escape cone are totally reflected at the flat front surface and do not contribute to the outgoing flux.

## 5. From photon number to flux

In vacuum, the number of modes per volume in $d^3k$ is $2\,d^3k/(2\pi)^3$ with both polarisations. With $k=E/\hbar c$ and $d^3k=k^2\,dk\,d\Omega$, the flux through a surface element per energy and solid angle is

$$\frac{d\Phi}{d\Omega}=\frac{2k^2}{(2\pi)^3}\frac{dk}{dE}\,c\cos\theta\,N
=\frac{E^2}{4\pi^3\hbar^3c^2}\cos\theta\,N .$$

Inside the layer, $k'=nE/\hbar c$, and the group velocity satisfies $v_g\,dk'/dE=1/\hbar$. The corresponding expression is therefore

$$\frac{d\Phi'}{d\Omega'}=\frac{n^2E^2}{4\pi^3\hbar^3c^2}\cos\theta'\,N' .$$

Differentiating Snell's law gives $n\cos\theta'\,d\theta'=\cos\theta\,d\theta$. Multiplication by $n\sin\theta'=\sin\theta$ yields

$$n^2\sin\theta'\cos\theta'\,d\theta'=\sin\theta\cos\theta\,d\theta .$$

The azimuth is unchanged by refraction, so $n^2\cos\theta'\,d\Omega'=\cos\theta\,d\Omega$. Conservation of the photon flux at the non-reflecting surface then requires $N=N'$, as used in Section 4.

The outgoing flux is obtained by inserting $N=a(E,\theta)N_B(E)$ and integrating over the hemisphere. With $u=\sin^2\theta$ and $du=2\sin\theta\cos\theta\,d\theta$,

$$\int a(E,\theta)\cos\theta\,d\Omega
=2\pi\int_0^{\pi/2}a(E,\theta)\cos\theta\sin\theta\,d\theta
=\pi\,a(E),$$

where the hemispherical absorptivity is

$$a(E)=\int_0^1\left[1-\exp\left(-\frac{2\alpha(E)d}{\sqrt{1-u/n^2}}\right)\right]du .$$

The emitted spectral flux is the generalised Planck law,

$$\boxed{\Phi(E)=\frac{E^2}{4\pi^2\hbar^3c^2}\,\frac{a(E)}{e^{(E-\Delta\mu)/kT}-1}}$$

for $E\neq\Delta\mu$. At $E=\Delta\mu$, its value is the limit derived next.

## 6. Finite emission at the photon chemical potential

Using $j=\alpha N_B$, the emission of one ray can be written as

$$N_B\left(1-e^{-\alpha\ell}\right)=j\ell\,\varphi(\alpha\ell),\qquad
\varphi(t)=\frac{1-e^{-t}}{t}=\int_0^1e^{-ts}\,ds .$$

The integral defines $\varphi$ at $t=0$ as well, with $\varphi(0)=1$, and it is positive for every real $t$. The source $j$ is finite and non-negative. The path is finite, because $\ell\le 2d/\sqrt{1-1/n^2}$. The emitted flux is consequently finite and non-negative on both sides of $E=\Delta\mu$ and at that energy itself. For $E<\Delta\mu$, the numerator $a$ and the denominator $e^{(E-\Delta\mu)/kT}-1$ are both negative, and their quotient is positive.

An explicit value needs a rule for the occupations. Take pairs placed symmetrically with respect to the quasi-Fermi levels,

$$\epsilon_2-F_c=-(\epsilon_1-F_v)=\frac{E-\Delta\mu}{2}.$$

With $x=(E-\Delta\mu)/kT$, this gives

$$\alpha(E)=\alpha_0(E)\,(f_1-f_2)=\alpha_0(E)\tanh\frac{x}{4},\qquad
j(E)=\frac{\alpha_0(E)}{(e^{x/2}+1)^2}.$$

At $x=0$, the source is $j=\alpha_0/4$ and $\varphi=1$. The remaining average over rays is

$$\int_0^1\ell\,du=2d\,G,\qquad
G=\int_0^1\frac{du}{\sqrt{1-u/n^2}}=2n^2\left(1-\sqrt{1-\frac{1}{n^2}}\right),$$

and the flux at the photon chemical potential is

$$\Phi(\Delta\mu)=\frac{(\Delta\mu)^2}{4\pi^2\hbar^3c^2}\,\frac{\alpha_0(\Delta\mu)\,d\,G}{2} .$$

The occupation factor in $\alpha$ is essential to this result. If $\alpha_0$ replaced $\alpha$ in the absorptivity, the numerator would have a positive value $a_0(\Delta\mu)$ wherever the tail has $\alpha_0(\Delta\mu)>0$. The quotient would approach $a_0(\Delta\mu)\,kT/(E-\Delta\mu)$. It would be negative just below $\Delta\mu$, and its integral from $\Delta\mu$ upwards would diverge logarithmically.

## 7. Limits and the spontaneous rate

**Equilibrium.** For $\Delta\mu=0$ and $a=1$, the energy flux is

$$\int_0^\infty E\,\Phi\,dE=\frac{(kT)^4}{4\pi^2\hbar^3c^2}\int_0^\infty\frac{z^3\,dz}{e^z-1}
=\frac{\pi^2(kT)^4}{60\hbar^3c^2}=\sigma T^4 ,$$

where the integral equals $\pi^4/15$ and $\sigma$ is the Stefan–Boltzmann constant. This agrees with the Stefan–Boltzmann law.

**Boltzmann range.** For $E-\Delta\mu\gg kT$, the term $-1$ in the denominator can be dropped:

$$\Phi(E)\simeq\frac{E^2a(E)}{4\pi^2\hbar^3c^2}\,e^{-E/kT}e^{\Delta\mu/kT}.$$

At fixed $a(E)$, the flux then grows by the factor $e$ for each increase of $\Delta\mu$ by $kT$.

**Volume rate.** Spontaneous emission inside the layer goes into all directions. Multiplying the internal flux per solid angle and unit photon number, $n^2E^2/(4\pi^3\hbar^3c^2)$, by $j$ and by $4\pi$ gives the rate per volume and energy,

$$r_{\rm sp}(E)=\frac{n^2E^2}{\pi^2\hbar^3c^2}\,j(E)
=\frac{n^2E^2}{\pi^2\hbar^3c^2}\,\frac{\alpha(E)}{e^{(E-\Delta\mu)/kT}-1},$$

where the second form again holds for $E\ne\Delta\mu$. To lowest order in the optical path $|\alpha|\ell$, one has $\varphi=1$, and the ratio of emitted flux to spontaneous rate per area becomes

$$\frac{\Phi}{r_{\rm sp}d}=\frac{G}{2n^2}=1-\sqrt{1-\frac{1}{n^2}} .$$

This is the fraction of directions in the forward and backward escape cones together; the mirror redirects the backward cone to the front. For $\alpha>0$, $\varphi<1$, so reabsorption lowers the ratio.

## 8. The emission spectrum of an Urbach tail

Let the absorption strength below an edge energy $E_g$ be exponential with the Urbach energy $E_U$. A continuation above the edge with matching value and slope is

$$\alpha_0(E)=\alpha_g\begin{cases}e^{(E-E_g)/E_U}, & E\le E_g,\\[2pt] \sqrt{1+2(E-E_g)/E_U}, & E>E_g.\end{cases}$$

Both branches have the value $\alpha_g$ and the slope $\alpha_g/E_U$ at $E_g$.

In the tail, and to lowest order in $|\alpha|\ell$, the flux is proportional to $E^2\alpha_0(E)/(e^{x/2}+1)^2$. Its logarithmic slope is

$$\frac{d\ln\Phi}{dE}=\frac{2}{E}+\frac{1}{E_U}-\frac{1}{kT}\,\frac{e^{x/2}}{e^{x/2}+1}.$$

The last fraction lies between 0 and 1. If $E_U<kT$, the slope is positive throughout the range where this lowest-order form applies. Within this range, the tail emission falls towards lower energy, and for $\Delta\mu<E_g$ it passes through $E=\Delta\mu$ without a peak.

## 9. Numerical illustration: a model Cu(In,Ga)Se$_2$ absorber

The model absorber represents a Cu(In,Ga)Se$_2$ layer with an Urbach tail. All its material and layer parameters are assumed: $E_g=1.15$ eV, $E_U=15$ meV, $\alpha_g=5000$ cm$^{-1}$, $d=2$ µm and $n=3$, with $n$ independent of energy. The symmetric occupation rule of Section 6 is also an assumption of the model. The given conditions are $T=300$ K and $\Delta\mu=1.00$ eV. The results below are those of the model.

The thermal energy is $kT=25.9$ meV, so $E_U<kT$. The reduced energy at the edge is $x=(E_g-\Delta\mu)/kT=5.80$. There the occupation factor is $\tanh(x/4)=0.896$, which gives $\alpha(E_g)=4480$ cm$^{-1}$. The angular integral for $a(E)$ and the boxed law then give the flux. The same steps at other energies produce the following table.

| $E$ (eV) | $\alpha$ (cm$^{-1}$) | $a$ | $N_B$ | $\Phi$ (cm$^{-2}$ s$^{-1}$ eV$^{-1}$) |
|---|---|---|---|---|
| 0.95 | −0.00364 | −1.50 × 10⁻⁶ | −1.17 | 1.56 × 10¹⁷ |
| 1.00 | 0 | 0 | undefined | 2.31 × 10¹⁸ |
| 1.05 | 2.86 | 0.00118 | 0.169 | 2.17 × 10¹⁹ |
| 1.15 | 4480 | 0.842 | 0.00303 | 3.33 × 10²⁰ |
| 1.20 | 1.33 × 10⁴ | 0.996 | 4.37 × 10⁻⁴ | 6.19 × 10¹⁹ |

The first row lies below the photon chemical potential. Its absorptivity and Bose factor are both negative, and the flux is positive. The second row uses the limit $\Phi(\Delta\mu)$ with $G=1.03$ and $\alpha_0(\Delta\mu)=0.227$ cm$^{-1}$. The listed flux rises from the first row to the edge and is smaller again in the last row.

The importance of the occupation factor can be read off close to $\Delta\mu$. At an energy 1 meV above it, replacing $\alpha$ by $\alpha_0$ would multiply the flux by 103. In the weakly absorbing tail, this factor is $1/\tanh(x/4)$, which diverges as $x\to0$.

Integration of the boxed law from 0.90 eV to 1.50 eV gives the emitted photon flux

$$\Phi_{\rm tot}=\int\Phi(E)\,dE=2.72 × 10¹⁹\ \text{cm}^{-2}\,\text{s}^{-1}.$$

The part with $E<E_g$ contributes 62.4 % of it. Multiplication by the elementary charge gives an equivalent current density of 4.36 A cm$^{-2}$.

The spontaneous rate integrated over the same energies is $R_{\rm sp}=5.55 \times 10^{24}$ cm$^{-3}$ s$^{-1}$. The ratio $\Phi_{\rm tot}/(R_{\rm sp}d)$ is 0.0245, compared with 0.0572 from the lowest-order formula of Section 7. The lower value reflects reabsorption in the layer.